# The Zeldovich Factor of Circular Two-Dimensional Nuclei: a program that tests the result

```python
"""Zeldovich factor of circular two-dimensional nuclei.

Result under test: Z = sqrt(dmu / (4 pi kT n_crit)), where the steady
nucleation rate is J = Z * attachment(n_crit) * N_eq(n_crit).
dmu: driving force per atom; n_crit: atoms in the critical nucleus;
kT: thermal energy; gamma: step free energy per length; area: area per atom;
N_eq(n) = exp(-G(n)/kT) up to a constant factor, with G the continuum free
energy of an n-atom island. G is not zero at n = 1, so the barrier is not
measured from a single atom; a constant shift of G leaves Z unchanged.
The reference is a linear solution of the single-atom rate equations.
Energies are in hartree and lengths in bohr; rates have an arbitrary unit.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc

hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
temperature = 600.0
kT = const.k * temperature / hartree
area, gamma, dmu = 20.0, 0.0006, 0.0006


def island_energy(n, drive=dmu):
    radius = np.sqrt(n * area / np.pi)
    return -n * drive + gamma * 2 * np.pi * radius


def rates(work, attach, last):
    """Attachment and detachment rates for sizes 1..last; work is G/kT."""
    n = np.arange(1, last + 1, dtype=float)
    w, up = work(n), attach(n)
    down = np.zeros(last)
    down[1:] = up[:-1] * np.exp(w[1:] - w[:-1])
    return n, w, up, down


def steady_state(work, attach, last):
    """Steady/equilibrium populations and flux; n=1 fixed, 'last' removed."""
    n, w, up, down = rates(work, attach, last)
    band = np.zeros((3, last - 2))
    band[0, 1:] = down[2:-1]
    band[1] = -(up[1:-1] + down[1:-1])
    band[2, :-1] = up[1:-2]
    source = np.zeros(last - 2)
    population = np.zeros(last)
    population[0] = np.exp(-w[0])
    source[0] = -up[0] * population[0]
    population[1:-1] = solve_banded((1, 1), band, source)
    return n, population * np.exp(w), up[-2] * population[-2]


def growth_probability(work, attach, last):
    """Chance of reaching size 'last' before shrinking to one atom."""
    n, w, up, down = rates(work, attach, last)
    band = np.zeros((3, last - 2))
    band[0, 1:] = up[1:-2]
    band[1] = -(up[1:-1] + down[1:-1])
    band[2, :-1] = down[2:-1]
    source = np.zeros(last - 2)
    source[-1] = -up[-2]
    chance = np.zeros(last)
    chance[-1] = 1.0
    chance[1:-1] = solve_banded((1, 1), band, source)
    return chance


def ladder_factor(work, attach, critical, last):
    flux = steady_state(work, attach, last)[2]
    return flux / (attach(critical) * np.exp(-work(critical)))


def zeldovich(drive_over_kT, critical):
    return np.sqrt(drive_over_kT / (4 * np.pi * critical))


def work_main(n):
    return island_energy(n) / kT


# Critical size, barrier and curvature against the numerical maximum
n_crit = np.pi * area * gamma**2 / dmu**2
barrier = n_crit * dmu
curvature = -dmu / (2 * n_crit)
top = minimize_scalar(lambda n: -island_energy(n), bounds=(2, 300),
                      method="bounded", options={"xatol": 1e-7})
assert abs(top.x / n_crit - 1) < 1e-4
assert abs(-top.fun / barrier - 1) < 1e-10
h = 0.5
curvature_num = (island_energy(top.x + h) - 2 * island_energy(top.x)
                 + island_energy(top.x - h)) / h**2
assert abs(curvature_num / curvature - 1) < 1e-3

# Zeldovich factor against the solved rate equations
g = barrier / kT
Z = zeldovich(dmu / kT, n_crit)
last = int(8 * n_crit)
Z_ladder = ladder_factor(work_main, np.sqrt, n_crit, last)
assert abs(Z_ladder / Z - 1) < 1e-4

# Other attachment laws: constant, and proportional to the island area
Z_constant = ladder_factor(work_main, lambda n: n**0.0, n_crit, last)
Z_area = ladder_factor(work_main, lambda n: n**1.0, n_crit, last)
assert abs(Z_constant / Z - 1) < 1e-4
# The next term of the asymptotic series is 3/(4 g^2), about 0.002
assert abs(Z / Z_area - (1 + 1 / (2 * g))) < 3e-3

# Steady occupation and its link to the growth probability
n, occupation, flux = steady_state(work_main, np.sqrt, last)
profile = 0.5 * erfc(np.sqrt(g) * (np.sqrt((n - 0.5) / n_crit) - 1))
assert np.max(np.abs(occupation - profile)) < 1e-4
chance = growth_probability(work_main, np.sqrt, last)
assert np.max(np.abs(1 - chance - occupation)) < 1e-6
near = int(round(n_crit))
gain = chance[near] - chance[near - 1]
assert abs(gain / Z - 1) < 0.01

# Sizes whose free energy lies within kT of the maximum
def below_top(size):
    return barrier - island_energy(size) - kT


n_low = brentq(below_top, 1, n_crit)
n_high = brentq(below_top, n_crit, 4 * n_crit)
width = 2 / (np.sqrt(np.pi) * Z)
assert abs((n_high - n_low) / width - 1) < 1e-8

# Low barrier: the lower end of the size range becomes visible
n_weak, g_weak = 200.0, 2.0
def work_weak(size):
    return g_weak * (2 * np.sqrt(size / n_weak) - size / n_weak)


Z_weak = zeldovich(g_weak / n_weak, n_weak)
Z_weak_ladder = ladder_factor(work_weak, np.sqrt, n_weak, 5000)
s_start = np.sqrt(0.5 / n_weak)
end_factor = (1 + erf(np.sqrt(g_weak) * (1 - s_start))) / 2
assert abs(Z_weak_ladder * end_factor / Z_weak - 1) < 2e-3
assert Z_weak_ladder / Z_weak > 1.01

# Doubled driving force at fixed temperature and step free energy
drive2 = 2 * dmu
n_crit2 = np.pi * area * gamma**2 / drive2**2
Z2_ladder = ladder_factor(lambda m: island_energy(m, drive2) / kT,
                          np.sqrt, n_crit2, int(8 * n_crit2))
Z2 = drive2**1.5 / (2 * np.pi * gamma * np.sqrt(area * kT))
assert abs(Z2_ladder / Z2 - 1) < 2e-3
assert abs(Z2_ladder / Z_ladder - 2**1.5) < 0.01

# Spherical nuclei with the same critical size and driving force
def work_sphere(size):
    surface = 1.5 * dmu * n_crit**(1 / 3) * size**(2 / 3)
    return (surface - size * dmu) / kT


Z_sphere = np.sqrt(dmu / (6 * np.pi * kT * n_crit))
Z_sphere_ladder = ladder_factor(work_sphere, lambda m: m**(2 / 3),
                                n_crit, last)
# Cubic and higher terms of the barrier shift this by order kT/barrier
assert abs(Z_sphere_ladder / Z_sphere - 1) < 0.03

radius = np.sqrt(n_crit * area / np.pi)
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.6f} hartree")
print(f"area per atom: {area:.1f} bohr^2")
print(f"step free energy: {gamma:.4f} hartree/bohr")
print(f"driving force per atom: {dmu:.4f} hartree")
print(f"driving force / kT: {dmu / kT:.4f} (no unit)")
print(f"critical size: {n_crit:.2f} atoms")
print(f"critical size, numerical maximum: {top.x:.2f} atoms")
print(f"critical radius: {radius:.2f} bohr")
print(f"critical radius: {radius * bohr * 1e9:.3f} nm")
print(f"barrier: {barrier:.5f} hartree")
print(f"barrier: {barrier * hartree / const.e:.3f} eV")
print(f"barrier / kT: {g:.2f} (no unit)")
print(f"curvature at top, formula: {curvature:.4e} hartree")
print(f"curvature at top, differences: {curvature_num:.4e} hartree")
print(f"Zeldovich factor, formula: {Z:.6f} (no unit)")
print(f"Zeldovich factor, rate equations: {Z_ladder:.6f} (no unit)")
print(f"same, constant attachment: {Z_constant:.6f} (no unit)")
print(f"same, attachment as area: {Z_area:.6f} (no unit)")
print(f"Z formula / Z for attachment as area: {Z / Z_area:.4f}")
print(f"first-order prediction of that ratio: {1 + 1 / (2 * g):.4f}")
print(f"lower size at kT below top: {n_low:.2f} atoms")
print(f"upper size at kT below top: {n_high:.2f} atoms")
print(f"width from Zeldovich factor: {width:.2f} atoms")
print(f"largest size in rate equations: {last} atoms")
for size in (30, near, 100):
    print(f"steady/equilibrium population, n={size}: "
          f"{occupation[size - 1]:.4f}; erfc: {profile[size - 1]:.4f}")
print(f"growth chance at n={near}: {chance[near - 1]:.4f}")
print(f"growth chance at n={near + 1}: {chance[near]:.4f}")
print(f"gain in growth chance per atom: {gain:.6f}")
print(f"low-barrier case, critical size: {n_weak:.0f} atoms")
print(f"low-barrier case, barrier / kT: {g_weak:.1f}")
print(f"low-barrier Z, formula: {Z_weak:.6f}")
print(f"low-barrier Z, rate equations: {Z_weak_ladder:.6f}")
print(f"low-barrier Z, formula with end factor: {Z_weak / end_factor:.6f}")
print(f"doubled driving force, critical size: {n_crit2:.2f} atoms")
print(f"doubled driving force, Z formula: {Z2:.6f}")
print(f"doubled driving force, Z rate equations: {Z2_ladder:.6f}")
print(f"spherical nuclei, Z formula: {Z_sphere:.6f}")
print(f"spherical nuclei, Z rate equations: {Z_sphere_ladder:.6f}")
print("every check passed")
```

Printed output:

```
temperature: 600 K
thermal energy kT: 0.001900 hartree
area per atom: 20.0 bohr^2
step free energy: 0.0006 hartree/bohr
driving force per atom: 0.0006 hartree
driving force / kT: 0.3158 (no unit)
critical size: 62.83 atoms
critical size, numerical maximum: 62.83 atoms
critical radius: 20.00 bohr
critical radius: 1.058 nm
barrier: 0.03770 hartree
barrier: 1.026 eV
barrier / kT: 19.84 (no unit)
curvature at top, formula: -4.7746e-06 hartree
curvature at top, differences: -4.7747e-06 hartree
Zeldovich factor, formula: 0.019998 (no unit)
Zeldovich factor, rate equations: 0.019998 (no unit)
same, constant attachment: 0.019998 (no unit)
same, attachment as area: 0.019465 (no unit)
Z formula / Z for attachment as area: 1.0274
first-order prediction of that ratio: 1.0252
lower size at kT below top: 37.79 atoms
upper size at kT below top: 94.21 atoms
width from Zeldovich factor: 56.42 atoms
largest size in rate equations: 502 atoms
steady/equilibrium population, n=30: 0.9763; erfc: 0.9763
steady/equilibrium population, n=63: 0.5066; erfc: 0.5066
steady/equilibrium population, n=100: 0.0518; erfc: 0.0518
growth chance at n=63: 0.4934
growth chance at n=64: 0.5133
gain in growth chance per atom: 0.019971
low-barrier case, critical size: 200 atoms
low-barrier case, barrier / kT: 2.0
low-barrier Z, formula: 0.001995
low-barrier Z, rate equations: 0.002054
low-barrier Z, formula with end factor: 0.002054
doubled driving force, critical size: 15.71 atoms
doubled driving force, Z formula: 0.056564
doubled driving force, Z rate equations: 0.056569
spherical nuclei, Z formula: 0.016329
spherical nuclei, Z rate equations: 0.016072
every check passed
```
